# Does the Weyl–Paldus count survive if up and down spins have different orbitals?

## Question

The number of spin-adapted configurations of $N$ electrons with total spin $S$ in $n$ orbitals is

$$W(S)=\frac{2S+1}{n+1}\binom{n+1}{N/2-S}\binom{n+1}{N/2+S+1},\tag{1}$$

which is also the number of Gelfand–Tsetlin patterns of the $U(n)$ representation with two columns of lengths $N/2+S$ and $N/2-S$. For the $3d^5$ shell of Fe³⁺ ($N=n=5$) I get one sextet, 24 quartets and 75 doublets. With their $2S+1$ components they account for all 252 determinants.

Now suppose I give the down-spin electrons a slightly more diffuse radial function than the up-spin electrons. The number of determinants stays the same. Does (1) still hold? If not, what is the first correction, and how large is it for this shell?

## Answer

Formula (1) assumes that **both spin directions use the same orbital space**. Without that assumption it still counts configurations, but they are in general no longer eigenfunctions of the total spin. The first correction to their spin content is linear in $\varepsilon=1-s^2$, where $s$ is the overlap of the two radial functions.

### Where the assumption enters

Set $\hbar=1$ and let $M$ be the eigenvalue of $S_z$. A determinant then has $p=N/2+M$ up spins and $q=N/2-M$ down spins. With $n$ orthonormal orbitals for each spin, the space $\mathcal V$ spanned by the determinants has

$$D(M)=\binom np\binom nq$$

states of given $M$, where binomials vanish outside their range. So far the two orbital sets need not be related.

If they span the same space, flipping a spin leads from $\mathcal V$ back into $\mathcal V$. Then $\mathcal V$ is closed under $S_\pm$ and splits into complete multiplets. Each multiplet with $S\ge|M|$ contributes one state to $D(M)$, so

$$W(S)=D(S)-D(S+1).\tag{2}$$

**This subtraction is the step that needs the assumption.** With $p$ and $q$ taken at $M=S$, it gives

$$W(S)=\binom{n+1}{p+1}\binom{n+1}{q}\,\frac{(p+1)(n+1-q)-(n-p)q}{(n+1)^2}.$$

The numerator equals $(n+1)(p-q+1)=(n+1)(2S+1)$, and (1) follows.

### Dropping it

Let the up spins occupy $u_m=R_\uparrow Y_{2m}$ and the down spins $v_m=R_\downarrow Y_{2m}$, with real normalised radial functions. Orthonormality of the spherical harmonics gives

$$\langle u_m|v_{m'}\rangle=s\,\delta_{mm'}.$$

The general results below hold for any $N$ and $n$ with overlaps of this form. For $\varepsilon>0$ write

$$v_m=s\,u_m+\sqrt\varepsilon\,w_m,$$

which defines orthonormal functions $w_m$ orthogonal to every $u_{m'}$. Let $a_m^\dagger$, $b_m^\dagger$ and $c_m^\dagger$ create an electron in $u_m\!\uparrow$, $v_m\!\downarrow$ and $w_m\!\uparrow$. These spin orbitals are orthonormal, so the operators obey the canonical anticommutation rules.

The operator $S_+$ flips a spin and leaves the spatial function unchanged. On any state whose down spins all lie in the $v_m$, it therefore acts as

$$S_+=s\,T_++\sqrt\varepsilon\,K,\qquad T_+=\sum_m a_m^\dagger b_m,\qquad K=\sum_m c_m^\dagger b_m.\tag{3}$$

The term $K$ leads out of $\mathcal V$. The operators $T_+$, $T_-=T_+^\dagger$ and $T_z=S_z$ stay inside $\mathcal V$ and satisfy the angular momentum commutation rules there. Argument (2) applies to them unchanged, so **(1) now counts the multiplets of the pseudospin $T$**.

Take a normalised $\psi$ in $\mathcal V$ with definite $M$. The states $T_+\psi$ and $K\psi$ are orthogonal, because the second has an electron in a $w$ orbital and the first has none. Since $c_m\psi=0$, we also have $\|K\psi\|^2=\sum_m\langle b_m^\dagger b_m\rangle=q$. Hence

$$\|S_+\psi\|^2=s^2\|T_+\psi\|^2+\varepsilon q.\tag{4}$$

Now use $\mathbf S^2=S_-S_++M(M+1)$ and the same identity for $\mathbf T^2$. With $P$ the projector onto $\mathcal V$, the result as an operator on $\mathcal V$ is

$$P\,\mathbf S^2P=\mathbf T^2+\varepsilon\left(\frac N2+M^2-\mathbf T^2\right).\tag{5}$$

A state with true spin $S=M$ has to be annihilated by $S_+$. By (4) there is no such state in $\mathcal V$ if $\varepsilon>0$ and $q\ge1$. The strict count of states with $M=S$ thus drops to zero for every $S<N/2$, however small $\varepsilon$ is.

### The first correction

For a count that varies continuously, take an orthonormal set of the $W(S)$ configurations with $T=M=S$ and add up their probabilities of having true spin $S$. Call the sum $\widetilde W(S)$. It is the trace of the spin projector over these configurations, so it is independent of the coupling scheme, and it equals $W(S)$ at $\varepsilon=0$.

Let $x_j$ be the probability of true spin $S+j$ in one such configuration $\psi$, with $j=0,\dots,q$ and $q=N/2-S$. Applying $S_+$ multiplies the squared norm of that component by $j(2S+1+j)$. Since $T_+\psi=0$, equation (4) becomes

$$\sum_j j(2S+1+j)\,x_j=\varepsilon q.\tag{6}$$

A second application of $S_+$ brings the further factor $(j-1)(2S+2+j)$. Because $T_+$ and $K$ commute, (3) gives $S_+^2\psi=\varepsilon K^2\psi$. In $K^2$ each pair of down spins is transferred in two orders with equal amplitudes, and different pairs give orthogonal states. So $\|K^2\psi\|^2=4\binom q2$, and

$$\sum_j j(j-1)(2S+1+j)(2S+2+j)\,x_j=2\varepsilon^2q(q-1).\tag{7}$$

No term in (7) is negative, so every $x_j$ with $j\ge2$ is at most of order $\varepsilon^2$. Equation (6) then gives $x_1=\varepsilon q/(2S+2)+O(\varepsilon^2)$, the same for every configuration. As the probabilities sum to one,

$$\boxed{\;\widetilde W(S)=W(S)\left[1-\frac{N/2-S}{2S+2}\,\varepsilon+O(\varepsilon^2)\right]\;}\tag{8}$$

To first order, the missing weight goes to spin $S+1$.

### Size in the $3d^5$ shell

For five electrons $q\le2$, so (6) and (7) fix all the probabilities without an expansion:

- **Sextet** ($q=0$): $x_0=1$.
- **Quartets** ($q=1$): $x_1=\varepsilon/5$ and $x_0=1-\varepsilon/5$.
- **Doublets** ($q=2$): $x_2=\varepsilon^2/10$, $x_1=2\varepsilon/3-4\varepsilon^2/15$ and $x_0=1-2\varepsilon/3+\varepsilon^2/6$.

To obtain $\varepsilon$, take model radial functions $R\propto r^2e^{-\zeta r/a_0}$, with $a_0$ the Bohr radius. The integral $\int_0^\infty r^6e^{-kr}\,dr=6!/k^7$ gives

$$s=\left(\frac{2\sqrt{\zeta_\uparrow\zeta_\downarrow}}{\zeta_\uparrow+\zeta_\downarrow}\right)^{7},\qquad \varepsilon=1-(1-\delta^2)^7=7\delta^2+O(\delta^4),$$

where $\delta=(\zeta_\uparrow-\zeta_\downarrow)/(\zeta_\uparrow+\zeta_\downarrow)$. The correction is therefore of second order in the difference of the exponents.

Assume $\zeta_\uparrow$ = 4.0 and $\zeta_\downarrow$ = 3.8. These are model parameters, and the numbers that follow belong to this model of the Fe³⁺ shell. They give $\delta$ = 0.0256, $s$ = 0.99770 and $\varepsilon$ = 0.00459. The table uses (5) for $\langle\mathbf S^2\rangle$ and the probabilities listed above for $\widetilde W$.

| $T=M$ | $W$ | $\langle\mathbf S^2\rangle$ | Weight of other spins, $1-x_0$ | $\widetilde W$ |
|---|---|---|---|---|
| 5/2 | 1 | 35/4 | 0 | 1 |
| 3/2 | 24 | 3.7546 | 0.0919 % | 23.978 |
| 1/2 | 75 | 0.7592 | 0.306 % | 74.771 |

For the quartets, (8) has no higher terms. For the doublets it predicts a loss $W-\widetilde W$ of 0.2297, against 0.2294 from the full expression. The omitted term is the fraction $\varepsilon/4$, or 0.115 %, of the first correction.

The sextet escapes in the table because its $M=5/2$ component has no down spin. For its $M=3/2$ component, (5) gives $\langle\mathbf S^2\rangle=35/4-4\varepsilon$. Five electrons with $M=3/2$ can have spin $3/2$ or $5/2$, whose eigenvalues of $\mathbf S^2$ differ by 5. That component therefore has a quartet weight of $4\varepsilon/5$, or 0.367 %.

In this model, then, none of your 24 quartets and 75 doublets is a spin eigenfunction at $M=T$, but each keeps its nominal spin with a probability that falls short of one by less than one percent.